# Gauge-origin error in the magnetizability of hydrogen in a finite basis: verification in Python

```python
"""Magnetizability of hydrogen in a finite basis with a displaced gauge origin.

Result under test (Hartree atomic units, field B along z, origin d normal to B):
    xi(d) = -<x^2+y^2>/4 - (1 - S_V) d^2 / 4
    S_V   = 2 sum_n |<n|p_y|phi>|^2 / gap_n     (velocity-form sum)
    S_L   = 2 sum_n gap_n |<n|y|phi>|^2         (length-form sum)
phi is the ground state in the s set, n runs over the states of the p set,
gap_n is the excitation energy, and xi = -d^2E/dB^2 at B = 0.
The formula is compared with energies of the full Hamiltonian in a small field,
built on a three-dimensional grid, with and without London phases.
A radial function exp(-e r^k) is stored as (k, e): k=1 Slater, k=2 Gaussian.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants

# radial quadrature on (0, infinity)
node, weight = np.polynomial.legendre.leggauss(160)
r = 2 * (1 + node) / (1 - node)
wr = weight * 4 / (1 - node) ** 2
w = 4 * np.pi * r**2 * wr


def shell(functions, radius):
    """Radial functions and their derivatives."""
    val = np.array([np.exp(-e * radius**k) for k, e in functions])
    der = np.array([-k * e * radius ** (k - 1) for k, e in functions]) * val
    return val, der


def p_energy_form(P, dP):
    """Matrix of the field-free Hamiltonian between functions y P(r)."""
    cross = (dP * w * r / 3) @ P.T
    kinetic = 0.5 * ((P * w) @ P.T + cross + cross.T + (dP * w * r**2 / 3) @ dP.T)
    return kinetic - (P * w * r / 3) @ P.T


def sum_over_states(s_set, p_set):
    """Ground state, gaps, couplings and both oscillator-strength sums."""
    R, dR = shell(s_set, r)
    H = 0.5 * (dR * w) @ dR.T - (R * w / r) @ R.T
    E, C = eigh(H, (R * w) @ R.T)
    phi, dphi = C[:, 0] @ R, C[:, 0] @ dR
    P, dP = shell(p_set, r)
    Ep, Cp = eigh(p_energy_form(P, dP), (P * w * r**2 / 3) @ P.T)
    gap = Ep - E[0]
    grad = Cp.T @ (P @ (w * r / 3 * dphi))
    dip = Cp.T @ (P @ (w * r**2 / 3 * phi))
    # radial part of the residual between basis response and -y phi,
    # which is the exact response only when phi is the exact 1s state
    coef = Cp @ (grad / gap)
    G, dG = (coef @ P + phi)[None, :], (coef @ dP + dphi)[None, :]
    residual = p_energy_form(G, dG)[0, 0] - E[0] * np.sum(w * r**2 / 3 * G[0] ** 2)
    return {"E0": E[0], "gap": gap, "grad2": grad**2,
            "SV": 2 * np.sum(grad**2 / gap), "SL": 2 * np.sum(gap * dip**2),
            "rho2": 2 / 3 * np.sum(w * r**2 * phi**2), "residual": residual}


def xi_formula(res, d):
    return -res["rho2"] / 4 - (1 - res["SV"]) * d**2 / 4


# three-dimensional product grid
ct, wt = np.polynomial.legendre.leggauss(6)
az = 2 * np.pi * (np.arange(8) + 0.3) / 8
rad, cth, phi_az = [g.ravel() for g in np.meshgrid(r, ct, az, indexing="ij")]
W = (wr[:, None, None] * r[:, None, None] ** 2 * wt[None, :, None]
     * np.full(8, 2 * np.pi / 8)[None, None, :]).ravel()
sth = np.sqrt(1 - cth**2)
unit = np.array([sth * np.cos(phi_az), sth * np.sin(phi_az), cth])
xyz = rad * unit


def xi_finite_field(s_set, p_set, d, london=False, B=0.002):
    """xi from ground energies of the full Hamiltonian at fields 0, B and 2B."""
    R, dR = shell(s_set, rad)
    P, dP = shell(p_set, rad)
    chi = [R]
    grad = [unit[:, None, :] * dR]
    for axis in (0, 1):
        chi.append(xyz[axis] * P)
        g = unit[:, None, :] * (xyz[axis] * dP)
        g[axis] += P
        grad.append(g)
    chi, grad = np.concatenate(chi), np.concatenate(grad, axis=1)

    def ground(field):
        A = 0.5 * field * np.array([-(xyz[1] - d[1]), xyz[0] - d[0], 0 * rad])
        k = 0.5 * field * np.array([d[1], -d[0], 0.0]) * (1.0 if london else 0.0)
        phase = np.exp(-1j * (k @ xyz))
        orb = phase * chi
        S = (orb.conj() * W) @ orb.T
        H = -(orb.conj() * W / rad) @ orb.T
        for c in range(3):
            mom = -1j * phase * (grad[c] - 1j * k[c] * chi) + A[c] * orb
            H = H + 0.5 * (mom.conj() * W) @ mom.T
        H, S = (H + H.conj().T) / 2, (S + S.conj().T) / 2
        return eigh(H, S, eigvals_only=True)[0]

    e0, e1, e2 = ground(0.0), ground(B), ground(2 * B)
    c2 = (4 * (e1 - e0) / B**2 - (e2 - e0) / (4 * B**2)) / 3
    return -2 * c2


TOL = 2e-6   # rounding in energies divided by B^2, plus higher powers of B
exact_s = [(1, 1.0)]

# closed forms for one Slater p shell against quadrature
print("Exact 1s plus one p shell exp(-zeta r); sums dimensionless, coefficient in a.u.")
for z in (0.5, 0.8, 1.0, 1.5, 2.5):
    res = sum_over_states(exact_s, [(1, z)])
    q = z * z - z + 1
    assert abs(res["gap"][0] - q / 2) < 1e-9
    assert abs(res["grad2"][0] - 64 * z**5 / (1 + z) ** 8) < 1e-9
    assert abs(res["SV"] - 256 * z**5 / ((1 + z) ** 8 * q)) < 1e-9
    assert abs(res["SL"] - 1024 * z**5 * q / (1 + z) ** 10) < 1e-9
    assert abs(1 - res["SV"] - 2 * res["residual"]) < 1e-9
    assert res["SV"] < 1 + 1e-9
    print(f"  zeta={z:.1f}  S_V={res['SV']:.5f}  S_L={res['SL']:.5f}"
          f"  coefficient of d^2={-(1 - res['SV']) / 4 + 0.0:.5f}")

# main example
p_main = [(1, 1.5)]
main = sum_over_states(exact_s, p_main)
assert main["SV"] < 1 < main["SL"]
print("Main example, zeta=1.5")
print(f"  ground energy = {main['E0']:.6f} hartree")
print(f"  gap = {main['gap'][0]:.6f} hartree")
print(f"  |<n|p_y|phi>|^2 = {main['grad2'][0]:.6f} a.u.")
print(f"  <x^2+y^2> = {main['rho2']:.6f} bohr^2")
print(f"  sum-rule deficit 1-S_V = {1 - main['SV']:.6f}")
print(f"  twice the residual energy form = {2 * main['residual']:.6f}")
print(f"  coefficient if S_L were used = {-(1 - main['SL']) / 4:.6f} a.u. (wrong)")
d_equal = np.sqrt(main["rho2"] / (1 - main["SV"]))
print(f"  displacement where error equals |xi(0)| = {d_equal:.4f} bohr")
print("  d in bohr; dia, para, xi, finite-field xi, London xi in a.u.")
for d in (0.0, 1.0, 2.0, 4.0):
    dia, para = -(main["rho2"] + d**2) / 4, main["SV"] * d**2 / 4
    brute = xi_finite_field(exact_s, p_main, (d, 0.0))
    lond = xi_finite_field(exact_s, p_main, (d, 0.0), london=True)
    assert abs(brute - xi_formula(main, d)) < TOL
    assert abs(lond - xi_formula(main, 0.0)) < TOL
    print(f"  d={d:.0f}  {dia:.5f}  {para:.5f}  {dia + para:.5f}  {brute:.5f}  {lond:.5f}")
oblique = xi_finite_field(exact_s, p_main, (1.2, -1.6))
assert abs(oblique - xi_formula(main, 2.0)) < TOL
print(f"  finite-field xi at d=(1.2,-1.6) bohr = {oblique:.5f} a.u.")

# the p shell that holds the whole exact response
complete = xi_finite_field(exact_s, [(1, 1.0)], (4.0, 0.0))
assert abs(complete + 0.5) < TOL
au = physical_constants["atomic unit of magnetizability"][0]
print(f"zeta=1.0, d=4 bohr: finite-field xi = {complete:.5f} a.u.")
print(f"Exact xi of the spin-free fixed-nucleus model in SI = {-0.5 * au:.4e} J/T^2")

# one optimized Gaussian as ground state
a = 8 / (9 * np.pi)
one_s = [(2, a)]
matched = sum_over_states(one_s, [(2, a)])
larger_p = [(2, a / 3), (2, a), (2, 3 * a)]
larger = sum_over_states(one_s, larger_p)
assert abs(matched["SV"] - 1) < 1e-9
assert abs(xi_formula(matched, 0.0) + 9 * np.pi / 64) < 1e-9
assert larger["SV"] > 1 + 1e-4
print(f"One s Gaussian, exponent {a:.5f} bohr^-2, E0 = {matched['E0']:.5f} hartree")
for label, p_set, res in (("same exponent", [(2, a)], matched),
                          ("a/3, a, 3a", larger_p, larger)):
    brute = xi_finite_field(one_s, p_set, (4.0, 0.0))
    lond = xi_finite_field(one_s, p_set, (4.0, 0.0), london=True)
    assert abs(brute - xi_formula(res, 4.0)) < TOL
    assert abs(lond - xi_formula(res, 0.0)) < TOL
    print(f"  p set {label}: S_V={res['SV']:.5f}  xi(0)={xi_formula(res, 0.0):.5f}"
          f"  xi(4 bohr)={brute:.5f}  London={lond:.5f} a.u.")

# growing p set with a good Gaussian ground state
s_good = [(2, 0.1 * 3.0**j) for j in range(7)]
p_all = [(2, e) for e in (0.3, 0.1, 0.9, 2.7)]
print("Seven s Gaussians, exponents 0.1*3^j bohr^-2, j=0..6")
sums = []
for n in range(1, 5):
    res = sum_over_states(s_good, p_all[:n])
    brute = xi_finite_field(s_good, p_all[:n], (4.0, 0.0))
    assert abs(brute - xi_formula(res, 4.0)) < TOL
    sums.append(res["SV"])
    if n == 1:
        print(f"  E0={res['E0']:.6f} hartree, xi(0)={xi_formula(res, 0.0):.5f} a.u.")
    print(f"  p exponents {[e for _, e in p_all[:n]]}: S_V={res['SV']:.5f}"
          f"  xi(4 bohr)={brute:.5f} a.u.")
assert np.all(np.diff(sums) > -1e-10)
assert abs(1 - sums[-1]) < 0.02

print("finished without a failed check")
```

It prints:

```
Exact 1s plus one p shell exp(-zeta r); sums dimensionless, coefficient in a.u.
  zeta=0.5  S_V=0.41620  S_L=0.41620  coefficient of d^2=-0.14595
  zeta=0.8  S_V=0.90621  S_L=0.78941  coefficient of d^2=-0.02345
  zeta=1.0  S_V=1.00000  S_L=1.00000  coefficient of d^2=0.00000
  zeta=1.5  S_V=0.72801  S_L=1.42690  coefficient of d^2=-0.06800
  zeta=2.5  S_V=0.23372  S_L=1.72192  coefficient of d^2=-0.19157
Main example, zeta=1.5
  ground energy = -0.500000 hartree
  gap = 0.875000 hartree
  |<n|p_y|phi>|^2 = 0.318505 a.u.
  <x^2+y^2> = 2.000000 bohr^2
  sum-rule deficit 1-S_V = 0.271989
  twice the residual energy form = 0.271989
  coefficient if S_L were used = 0.106726 a.u. (wrong)
  displacement where error equals |xi(0)| = 2.7117 bohr
  d in bohr; dia, para, xi, finite-field xi, London xi in a.u.
  d=0  -0.50000  0.00000  -0.50000  -0.50000  -0.50000
  d=1  -0.75000  0.18200  -0.56800  -0.56800  -0.50000
  d=2  -1.50000  0.72801  -0.77199  -0.77199  -0.50000
  d=4  -4.50000  2.91205  -1.58795  -1.58795  -0.50000
  finite-field xi at d=(1.2,-1.6) bohr = -0.77199 a.u.
zeta=1.0, d=4 bohr: finite-field xi = -0.50000 a.u.
Exact xi of the spin-free fixed-nucleus model in SI = -3.9455e-29 J/T^2
One s Gaussian, exponent 0.28294 bohr^-2, E0 = -0.42441 hartree
  p set same exponent: S_V=1.00000  xi(0)=-0.44179  xi(4 bohr)=-0.44179  London=-0.44179 a.u.
  p set a/3, a, 3a: S_V=1.21812  xi(0)=-0.44179  xi(4 bohr)=0.43071  London=-0.44179 a.u.
Seven s Gaussians, exponents 0.1*3^j bohr^-2, j=0..6
  E0=-0.499934 hartree, xi(0)=-0.49851 a.u.
  p exponents [0.3]: S_V=0.80308  xi(4 bohr)=-1.28619 a.u.
  p exponents [0.3, 0.1]: S_V=0.95081  xi(4 bohr)=-0.69527 a.u.
  p exponents [0.3, 0.1, 0.9]: S_V=0.99575  xi(4 bohr)=-0.51550 a.u.
  p exponents [0.3, 0.1, 0.9, 2.7]: S_V=0.99985  xi(4 bohr)=-0.49911 a.u.
finished without a failed check
```
